# Electron temperature from acoustic power balance, evaluated for n-germanium: a program that tests the result

```python
# Result under test: electron temperature Te of a Maxwellian heated by a field E
# and cooled by acoustic phonons at lattice temperature T:
#   x = Te/T = [1 + sqrt(1 + (3 pi/8) u^2)]/2,   u = mu0 E / s,
# mu0 = low-field mobility, s = sound speed.
# Scaled units in the tests: mass = 1, kT = 1, mean free path = 1;
# sigma = s / sqrt(kT/m) is the scaled sound speed and v the electron speed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


UNIT_T, UNIT_W = gauss(0.0, 1.0, 24)


def formula_ratio(u):
    return (1 + np.sqrt(1 + 3 * np.pi / 8 * u**2)) / 2


def electron_rates(v, sigma):
    """Momentum relaxation rate, energy loss rate and loss rate of energy^2
    of one electron, from emission and absorption with Bose occupation."""
    v = v[:, None]
    energy = v**2 / 2
    top = 2 * np.maximum(v - sigma, 0)
    qe = np.maximum(top * UNIT_T, 1e-12)
    we = top * UNIT_W * qe**2 * (1 / np.expm1(sigma * qe) + 1)
    low = 2 * np.maximum(sigma - v, 0)
    width = 2 * (sigma + v) - low
    qa = low + width * UNIT_T
    wa = width * UNIT_W * qa**2 / np.expm1(sigma * qa)
    pref = sigma / (4 * v[:, 0])
    momentum = (we * qe * (qe / 2 + sigma) / v**2).sum(1)
    momentum += (wa * qa * (qa / 2 - sigma) / v**2).sum(1)
    loss = (we * sigma * qe).sum(1) - (wa * sigma * qa).sum(1)
    loss2 = (we * (2 * energy * sigma * qe - (sigma * qe)**2)).sum(1)
    loss2 -= (wa * (2 * energy * sigma * qa + (sigma * qa)**2)).sum(1)
    return pref * momentum, pref * loss, pref * loss2


def speed_grid(x, sigma):
    v1, w1 = gauss(0.0, sigma, 16)
    v2, w2 = gauss(sigma, sigma + 10 * np.sqrt(x), 200)
    return np.concatenate([v1, v2]), np.concatenate([w1, w2])


def maxwell_mobility_and_loss(x, sigma):
    v, w = speed_grid(x, sigma)
    weight = w * np.sqrt(2 / np.pi) * v**2 * x**-1.5 * np.exp(-v**2 / (2 * x))
    rate, loss, _ = electron_rates(v, sigma)
    return (weight * v**2 / rate).sum() / (3 * x), (weight * loss).sum()


def solve_direct_balance(u, sigma):
    force = u * sigma / maxwell_mobility_and_loss(1.0, sigma)[0]

    def excess(x):
        mobility, loss = maxwell_mobility_and_loss(x, sigma)
        return mobility * force**2 - loss
    return brentq(excess, 1 + 1e-7, 3 + 2 * u)


def loss_by_modes(x, sigma, m_long=1.0, m_trans=1.0):
    """Energy loss as a sum over phonon modes for an ellipsoidal valley whose
    density-of-states mass is 1; the electrons are Maxwellian at x."""
    c, wc = gauss(0.0, 1.0, 60)
    q, wq = gauss(0.0, 7 * np.sqrt(8 * max(m_long, m_trans) * x), 240)
    mq = (1 / (c**2 / m_long + (1 - c**2) / m_trans))[:, None]
    net = np.expm1(sigma * q * (1 - 1 / x)) / np.expm1(sigma * q)
    density = np.sqrt(mq / (2 * np.pi * x))
    density = density * np.exp(-mq * (sigma - q / (2 * mq))**2 / (2 * x))
    return sigma**2 / 2 * (wc[:, None] * wq * q**3 * net * density).sum()


# ---- tests of the derivation -------------------------------------------
small = 0.01   # errors of the quasi-elastic limit are of order small^2
speeds = np.array([0.5, 1.0, 2.0, 3.0])
assert np.allclose(electron_rates(speeds, small)[0], speeds, rtol=3e-3)
for x in (1.3, 2.0, 4.0):
    mobility, loss = maxwell_mobility_and_loss(x, small)
    assert np.isclose(mobility, np.sqrt(8 / np.pi) / 3 / np.sqrt(x), rtol=3e-3)
    loss_law = 8 * np.sqrt(2 / np.pi) * small**2 * np.sqrt(x) * (x - 1)
    assert np.isclose(loss, loss_law, rtol=3e-3)
    # the two roads agree also when phonon energies are not small
    assert np.isclose(maxwell_mobility_and_loss(x, 0.15)[1],
                      loss_by_modes(x, 0.15), rtol=1e-5)
worst = 0.0
for u in (0.5, 2.0, 6.0):
    direct = solve_direct_balance(u, small)
    worst = max(worst, abs(direct / formula_ratio(u) - 1))
assert worst < 3e-3


def davydov_average(u, sigma):
    """Grid and normalized weights of (e + p)^p exp(-e), e = v^2/2."""
    p = 3 * np.pi / 16 * u**2
    v, w = speed_grid(formula_ratio(u), sigma)
    e = v**2 / 2
    weight = w * v**2 * np.exp(p * np.log1p(e / p) - e)
    return v, weight / weight.sum()


for u in (1.0, 2.5):
    v, weight = davydov_average(u, small)
    force = u * small / (np.sqrt(8 / np.pi) / 3)
    _, loss, loss2 = electron_rates(v, small)
    assert np.isclose((weight * loss).sum(),
                      force**2 * (weight * 2 / (3 * v)).sum(), rtol=5e-3)
    assert np.isclose((weight * loss2).sum(),
                      force**2 * (weight * 4 * v / 3).sum(), rtol=5e-3)

# ---- n-germanium, rough typical parameters ------------------------------
# The acoustic coupling is an isotropic deformation potential without
# transverse phonons; in real germanium both omissions can change Te noticeably.
k_B, hbar, e_ch, m_e = const.k, const.hbar, const.e, const.m_e
sound = 5.4e3                    # m/s
density_ge = 5.3e3               # kg/m^3
m_l, m_t = 1.6, 0.08             # valley masses in electron masses
m_d = (m_l * m_t**2)**(1 / 3)
m_c = 3 / (1 / m_l + 2 / m_t)
m_a = (m_l + 2 * m_t) / 3
# phonon energy (eV), coupling (eV/cm), number of final valleys;
# a weak intervalley branch of lower energy is left out, though it can
# dominate the non-acoustic loss in the coldest case
branches = [(0.037, 5.5e8, 1), (0.028, 3.0e8, 3)]
permittivity = 16 * const.epsilon_0
n_el = 1e19                      # electrons per m^3
donor_eV = 0.010                 # donor ground level with spin degeneracy only
cases = [(20.0, 2.5e5, 3.0), (77.0, 3.5e4, 15.0), (300.0, 3.9e3, 1000.0)]

ratio_modes = (loss_by_modes(1.5, 1e-3, m_l / m_d, m_t / m_d)
               / loss_by_modes(1.5, 1e-3))
assert np.isclose(ratio_modes, m_a / m_d, rtol=1e-3)


def net_root_energy(hw, T, Te):
    """Maxwell average of (N+1)sqrt(e-hw) - N sqrt(e+hw), in J^(1/2)."""
    t, w = gauss(0.0, 7.0, 80)
    mean = (w * 4 / np.sqrt(np.pi) * t**2 * np.exp(-t**2)
            * np.sqrt(k_B * Te * t**2 + hw)).sum()
    a, b = hw / (k_B * T), hw / (k_B * Te)
    return mean * np.expm1(a - b) / np.expm1(a)


hw_test, T_test, Te_test = 0.037 * e_ch, 300.0, 450.0
b_test = hw_test / (k_B * Te_test)
N_test = 1 / np.expm1(hw_test / (k_B * T_test))
emit = quad(lambda y: np.sqrt(y * (y - b_test)) * np.exp(-y), b_test, 50)[0]
absorb = quad(lambda y: np.sqrt(y * (y + b_test)) * np.exp(-y), 0, 50)[0]
direct_net = 2 / np.sqrt(np.pi) * np.sqrt(k_B * Te_test) * (
    (N_test + 1) * emit - N_test * absorb)
assert np.isclose(direct_net, net_root_energy(hw_test, T_test, Te_test),
                  rtol=1e-5)


def optical_loss(T, Te):
    """Loss to the phonons listed in branches, eV/s per electron."""
    total = 0.0
    for hw_eV, coupling, valleys in branches:
        hw = hw_eV * e_ch
        D = coupling * 100 * e_ch
        K = valleys * D**2 * (m_d * m_e)**1.5 / (
            np.sqrt(2) * np.pi * hbar**3 * density_ge * hw / hbar)
        total += hw_eV * K * net_root_energy(hw, T, Te)
    return total


def acoustic_loss(mu0, x, mass_factor=1.0):
    """Acoustic loss, eV/s per electron; mu0 in m^2/(V s)."""
    return (32 * sound**2 / (3 * np.pi * mu0)
            * np.sqrt(x) * (x - 1) * mass_factor)


print("n-Ge inputs below are rough typical values")
print(f"sound speed = {sound/1e3:.1f} km/s")
print(f"mass density = {density_ge/1e3:.1f} g/cm3")
print(f"valley masses m_l, m_t = {m_l:.2f}, {m_t:.2f} m_e")
print(f"masses m_d, m_c, m_a = {m_d:.3f}, {m_c:.3f}, {m_a:.3f} m_e")
print(f"mass factor m_c/m_a = {m_c/m_a:.3f}")
for hw_eV, coupling, valleys in branches:
    print(f"phonon {hw_eV*1e3:.0f} meV: D = {coupling:.1e} eV/cm, "
          f"final valleys {valleys}")
print(f"largest test deviation of Te/T = {worst:.1e}")

shares = []
for T, mu_cm, E_cm in cases:
    mu0, E = mu_cm * 1e-4, E_cm * 100
    u = mu0 * E / sound
    x = formula_ratio(u)
    x_mass = (1 + np.sqrt(1 + 3 * np.pi / 8 * u**2 * m_c / m_a)) / 2

    def excess(y):
        return (mu0 * E**2 / np.sqrt(y) - acoustic_loss(mu0, y, m_a / m_c)
                - optical_loss(T, y * T))
    x_full = brentq(excess, 1 + 1e-10, x)
    heat = mu0 * E**2 / np.sqrt(x)
    share = optical_loss(T, x_full * T) / (mu0 * E**2 / np.sqrt(x_full))
    shares.append(share)
    print(f"-- T = {T:.0f} K, mu0 = {mu_cm:.2g} cm2/Vs, E = {E_cm:.0f} V/cm")
    print(f"mu0 E/s = {u:.3f}; formula Te/T = {x:.3f}, Te = {x*T:.1f} K")
    print(f"power per electron at formula Te = {heat:.2e} eV/s")
    print(f"loss to listed phonon branches/power there = "
          f"{optical_loss(T, x*T)/heat:.3g}")
    print(f"Te with mass anisotropy = {x_mass*T:.1f} K")
    print(f"Te with mass anisotropy and listed branches = {x_full*T:.1f} K")
    print(f"optical share of loss in that balance = {share:.2g}")
assert shares[0] < 0.1 and shares[2] > 0.5

# ---- further neglected effects in the 20 K case -------------------------
T, mu_cm, E_cm = cases[0]
mu0, E = mu_cm * 1e-4, E_cm * 100
u = mu0 * E / sound
x = formula_ratio(u)
Te = x * T
mass = m_d * m_e
sigma = sound / np.sqrt(k_B * T / mass)
x_bose = solve_direct_balance(u, sigma)
v, weight = davydov_average(u, small)
T_davydov = T * (weight * v**2).sum() / 3
bose_ratio = (loss_by_modes(x, sigma, m_l / m_d, m_t / m_d) / sigma**2
              / (loss_by_modes(x, 1e-3, m_l / m_d, m_t / m_d) / 1e-6))
heavy_phonon = sound * np.sqrt(8 * m_l * m_e * k_B * T) / e_ch
mobility_hot = mu0 / np.sqrt(x)
drift = mobility_hot * E
v_th = np.sqrt(3 * k_B * Te / mass)
coulomb = e_ch**2 / (4 * np.pi * permittivity)
debye = np.sqrt(permittivity * k_B * Te / (n_el * e_ch**2))
log_c = np.log(debye * mass * v_th**2 / coulomb)
rate_coulomb = 4 * np.pi * n_el * coulomb**2 * log_c / (mass**2 * v_th**3)
rate_energy = (acoustic_loss(mu0, x) * e_ch / (1.5 * k_B * (Te - T)))
rate_momentum = e_ch / (m_c * m_e * mobility_hot)
N_c = 4 * 2 * (mass * k_B * T / (2 * np.pi * hbar**2))**1.5
n_one = N_c / 2 * np.exp(-donor_eV * e_ch / (k_B * T))
ionized = (-n_one + np.sqrt(n_one**2 + 4 * n_one * n_el)) / (2 * n_el)

print("-- further checks of the 20 K case")
for field in (1.0, 5.0):
    value = formula_ratio(mu0 * field * 100 / sound)
    print(f"formula Te at {field:.0f} V/cm = {value*T:.1f} K")
print(f"mobility at formula Te = {mobility_hot*1e4:.3g} cm2/Vs")
print(f"drift velocity = {drift*100:.3g} cm/s")
print(f"drift energy/kTe = {m_c*m_e*drift**2/2/(k_B*Te):.2g}")
print(f"Te, isotropic mass m_d, Bose phonons = {x_bose*T:.1f} K")
print(f"(2/3)<energy>/k without e-e collisions = {T_davydov:.1f} K")
print(f"kT = {k_B*T/e_ch*1e3:.2f} meV; "
      f"heavy-axis phonon = {heavy_phonon*1e3:.2f} meV")
print(f"anisotropic loss, Bose/equipartition = {bose_ratio:.3f}")
print(f"electron and donor density = {n_el/1e6:.0e} cm-3, rel. eps = "
      f"{permittivity/const.epsilon_0:.0f}")
print(f"Coulomb collision rate, estimate = {rate_coulomb:.1e} 1/s")
print(f"acoustic energy relaxation, isotropic = {rate_energy:.1e} 1/s")
print(f"same with mass anisotropy = {rate_energy*m_a/m_c:.1e} 1/s")
print(f"acoustic momentum relaxation = {rate_momentum:.1e} 1/s")
print(f"density/(band density of states) = {n_el/N_c:.1e}")
print(f"donor depth = {donor_eV*1e3:.0f} meV; "
      f"ionized at T = {ionized:.2f}")
print("all assertions hold")
```

It prints:

```
n-Ge inputs below are rough typical values
sound speed = 5.4 km/s
mass density = 5.3 g/cm3
valley masses m_l, m_t = 1.60, 0.08 m_e
masses m_d, m_c, m_a = 0.217, 0.117, 0.587 m_e
mass factor m_c/m_a = 0.200
phonon 37 meV: D = 5.5e+08 eV/cm, final valleys 1
phonon 28 meV: D = 3.0e+08 eV/cm, final valleys 3
largest test deviation of Te/T = 6.7e-05
-- T = 20 K, mu0 = 2.5e+05 cm2/Vs, E = 3 V/cm
mu0 E/s = 1.389; formula Te/T = 1.405, Te = 28.1 K
power per electron at formula Te = 1.90e+06 eV/s
loss to listed phonon branches/power there = 0.0527
Te with mass anisotropy = 22.1 K
Te with mass anisotropy and listed branches = 22.1 K
optical share of loss in that balance = 0.0015
-- T = 77 K, mu0 = 3.5e+04 cm2/Vs, E = 15 V/cm
mu0 E/s = 0.972; formula Te/T = 1.227, Te = 94.5 K
power per electron at formula Te = 7.11e+06 eV/s
loss to listed phonon branches/power there = 42.6
Te with mass anisotropy = 81.1 K
Te with mass anisotropy and listed branches = 77.5 K
optical share of loss in that balance = 0.88
-- T = 300 K, mu0 = 3.9e+03 cm2/Vs, E = 1000 V/cm
mu0 E/s = 7.222; formula Te/T = 4.451, Te = 1335.4 K
power per electron at formula Te = 1.85e+09 eV/s
loss to listed phonon branches/power there = 18.8
Te with mass anisotropy = 696.3 K
Te with mass anisotropy and listed branches = 362.6 K
optical share of loss in that balance = 0.92
-- further checks of the 20 K case
formula Te at 1 V/cm = 21.2 K
formula Te at 5 V/cm = 37.0 K
mobility at formula Te = 2.11e+05 cm2/Vs
drift velocity = 6.33e+05 cm/s
drift energy/kTe = 0.0055
Te, isotropic mass m_d, Bose phonons = 28.1 K
(2/3)<energy>/k without e-e collisions = 28.8 K
kT = 1.72 meV; heavy-axis phonon = 1.91 meV
anisotropic loss, Bose/equipartition = 0.901
electron and donor density = 1e+13 cm-3, rel. eps = 16
Coulomb collision rate, estimate = 5.4e+09 1/s
acoustic energy relaxation, isotropic = 1.8e+09 1/s
same with mass anisotropy = 9.1e+09 1/s
acoustic momentum relaxation = 7.1e+10 1/s
density/(band density of states) = 5.7e-05
donor depth = 10 meV; ionized at T = 0.96
all assertions hold
```
